# Amphoteric-defect stabilization in GaAs and InN after heavy irradiation damage: a numerical check

```python
"""Amphoteric-defect stabilization level E_FS = -4.9 eV from vacuum.
Result under test: damage drives the Fermi level E_F to E_FS, which is in
the gap of GaAs (carriers removed) and above the conduction edge of InN
(electron density saturates at a high value).
chi: electron affinity; gap: band gap; me, mh: density-of-states masses / m0.
Q = n - p; w: effective energy selecting donor or acceptor defects.
Energies in eV, wave numbers in 1/nm, densities in 1/cm3.
All material parameters are rough typical values."""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm2
KB = sc.k / sc.e
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
PER_CM3 = 1e21                                      # 1/nm3 to 1/cm3
EFS = -4.9
T0 = 300.0
W = 0.1
GaAs = dict(name="GaAs", chi=4.07, gap=1.42, me=0.067, mh=0.50)
InN = dict(name="InN", chi=5.80, gap=0.70, me=0.07, mh=0.50)
for m in (GaAs, InN):
    m["Ec"] = -m["chi"]
    m["Ev"] = -m["chi"] - m["gap"]


def band_density(level, mass, gap, T=T0, points=1201):
    """Carriers for a Fermi level 'level' above the band edge."""
    u = np.linspace(0, np.sqrt(3.0), points)        # energy = u squared
    e = u * u
    dos = (mass / H2)**1.5 / (2 * np.pi**2)
    dos = dos * np.sqrt(e * (1 + e / gap)) * (1 + 2 * e / gap)
    occupied = expit((level - e) / (KB * T))
    return np.sum(dos * occupied * 2 * u) * (u[1] - u[0]) * PER_CM3


def electrons(m, ef, T=T0):
    return band_density(ef - m["Ec"], m["me"], m["gap"], T)


def holes(m, ef, T=T0):
    return band_density(m["Ev"] - ef, m["mh"], np.inf, T)


def net_charge(m, ef):
    return electrons(m, ef) - holes(m, ef)


def fermi(m, doping):
    return brentq(lambda e: net_charge(m, e) - doping,
                  m["Ev"] - 0.5, m["Ec"] + 2.0)


def damage_needed(m, e_start, e_end, w=W):
    """Defect density from the separated rate equation, for defects that
    stay fully ionized and keep the form in which they were created.
    Partly ionized levels near E_FS would raise the GaAs values."""
    e = np.linspace(e_start, e_end, 2001)
    q = np.array([net_charge(m, x) for x in e])
    mid = 0.5 * (e[1:] + e[:-1])
    return -np.sum(np.diff(q) / np.tanh((mid - EFS) / w))


def defect_balance(m, doping, step, count, w=W):
    """Add defects in steps, choose forms by formation energy, and
    solve neutrality each time over the whole energy range."""
    donors = acceptors = 0.0
    history = []

    def donor_share(e):
        g_donor, g_acceptor = e - EFS, EFS - e
        a, b = np.exp(-g_donor / w), np.exp(-g_acceptor / w)
        return a / (a + b)

    for _ in range(count):
        fixed = doping + donors - acceptors

        def imbalance(e):
            s = donor_share(e)
            return fixed + step * (s - (1 - s)) - net_charge(m, e)
        ef = brentq(imbalance, m["Ev"] - 0.5, m["Ec"] + 2.0)
        s = donor_share(ef)
        donors += step * s
        acceptors += step * (1 - s)
        history.append(ef)
    return np.array(history)


def kane_k(e, m):
    return np.sqrt(m["me"] * e * (1 + e / m["gap"]) / H2)


# Position of the level
above_c = EFS - InN["Ec"]
below_c = GaAs["Ec"] - EFS
above_v = EFS - GaAs["Ev"]
for shift in (-0.2, 0.0, 0.2):
    assert GaAs["Ev"] < EFS + shift < GaAs["Ec"]
    assert EFS + shift > InN["Ec"]

# InN density: density-of-states integral against matrix diagonalization
n_inn = electrons(InN, EFS)
n_fine = band_density(above_c, InN["me"], InN["gap"], points=2401)
mesh_shift = abs(n_fine / n_inn - 1)
assert mesh_shift < 1e-5
k = np.linspace(0, kane_k(3.0, InN), 4001)
coupling = np.sqrt(H2 * InN["gap"] / InN["me"])
ham = np.zeros((k.size, 2, 2))
ham[:, 1, 1] = -InN["gap"]
ham[:, 0, 1] = ham[:, 1, 0] = coupling * k
upper = np.linalg.eigvalsh(ham)[:, 1]
n_matrix = np.sum(k**2 * expit((above_c - upper) / (KB * T0)))
n_matrix *= (k[1] - k[0]) / np.pi**2 * PER_CM3
assert abs(n_matrix / n_inn - 1) < 1e-4
kf = kane_k(above_c, InN)
n_cold = kf**3 / (3 * np.pi**2) * PER_CM3
assert abs(n_cold / n_inn - 1) < 0.02
n_parabolic = (InN["me"] * above_c / H2)**1.5 / (3 * np.pi**2) * PER_CM3

# GaAs carriers and band conduction
n_ga, p_ga = electrons(GaAs, EFS), holes(GaAs, EFS)
mu_n, mu_p = 2000.0, 200.0                         # cm2/Vs, damaged crystal
sigma_band = sc.e * (n_ga * mu_n + p_ga * mu_p)
assert p_ga * mu_p > 10 * n_ga * mu_n

# Attraction and damage density in GaAs, from both doping types
dop_ga = 1e17
need_ga = {}
for sign in (1, -1):
    e0 = fermi(GaAs, sign * dop_ga)
    need_ga[sign] = damage_needed(GaAs, e0, EFS + sign * 0.01)
    track = defect_balance(GaAs, sign * dop_ga, 1e15, 130)
    assert abs(track[-1] - EFS) < 1e-3
    reached = (np.argmax(np.abs(track - EFS) < 0.01) + 1) * 1e15
    assert abs(reached - need_ga[sign]) < 3e15

# The same in InN
dop_inn = 1e18
e90 = fermi(InN, 0.9 * n_inn)
need_inn = {}
for sign in (1, -1):
    e0 = fermi(InN, sign * dop_inn)
    need_inn[sign] = damage_needed(InN, e0, e90)
    track = defect_balance(InN, sign * dop_inn, need_inn[sign] / 300, 300)
    assert abs(electrons(InN, track[-1]) / (0.9 * n_inn) - 1) < 0.01
need_wide = damage_needed(InN, fermi(InN, dop_inn), e90, w=0.3)
convert = damage_needed(InN, fermi(InN, -dop_inn), fermi(InN, 0.0))

# Exponential approach close to the level
slope = (net_charge(InN, EFS + 1e-3) - net_charge(InN, EFS - 1e-3)) / 2e-3
n_s = W * slope
track = defect_balance(InN, net_charge(InN, EFS - 0.01),
                       n_s * np.log(2) / 100, 100)
assert abs((EFS - track[-1]) / 0.005 - 1) < 0.05

# Neglected in GaAs: hopping between defects
rng = np.random.default_rng(4)
jumps = rng.normal(size=(4000, 200, 3))
jumps /= np.linalg.norm(jumps, axis=2)[:, :, None]
msd = np.mean(np.sum(jumps.sum(axis=1)**2, axis=1)) / 200
assert abs(msd - 1) < 0.06                         # diffusivity = R2 rate / 6
kappa = np.sqrt(GaAs["me"] * below_c * (1 - below_c / GaAs["gap"]) / H2)
attempt = 1e12                                    # 1/s


def sigma_hop(density, barrier):
    r = density**(-1 / 3)                         # cm
    rate = attempt * np.exp(-2 * kappa * r * 1e7 - barrier / (KB * T0))
    return sc.e * density * r**2 * rate / (6 * KB * T0)


cross = {}
for barrier in (0.1, 0.3):
    cross[barrier] = 10**brentq(
        lambda x: np.log(sigma_hop(10**x, barrier) / sigma_band), 16, 21)
assert sigma_hop(dop_ga, 0.1) < sigma_band
rho_hop = 1 / sigma_hop(1e19, 0.1)

# Neglected in GaAs: hotter use, all gap shrinkage put on the valence edge
shrink = 0.045
p_hot = band_density(GaAs["Ev"] + shrink - EFS, GaAs["mh"], np.inf, T=400.0)

# Neglected in InN: free-electron term and exchange
eps_inf = 6.7


def energy_two_band(q):
    g = InN["gap"]
    return 0.5 * (-g + np.sqrt(g * g + 4 * coupling**2 * q * q))


def energy_free(q):
    g = InN["gap"]
    c2 = g * H2 * (1 / InN["me"] - 1)
    return H2 * q * q + 0.5 * (-g + np.sqrt(g * g + 4 * c2 * q * q))


h = 1e-3
curvature = (energy_free(h) - 2 * energy_free(0.0) + energy_free(-h)) / h**2
assert abs(2 * H2 / curvature / InN["me"] - 1) < 1e-3
# Fermi sphere of radius 1, seen from a point on its surface
cell = 1 / 800
rho = (np.arange(800) + 0.5) * cell
z = (np.arange(1600) + 0.5) * cell
rr, zz = np.meshgrid(rho, z)
inside = rr**2 + (zz - 1)**2 < 1
sphere = np.sum(np.where(inside, rr / (rr**2 + zz**2), 0)) * cell**2
assert abs(sphere - 1) < 0.005


def exchange(q):
    return COUL * q / (np.pi * eps_inf)


def density_from(energy):
    q = brentq(lambda x: energy(x) - above_c, 0.5, 6.0)
    return q**3 / (3 * np.pi**2) * PER_CM3


n_free = density_from(energy_free)
n_exch = density_from(lambda q: energy_two_band(q) - exchange(q))
n_both = density_from(lambda q: energy_free(q) - exchange(q))
n_low, n_high = electrons(InN, EFS - 0.1), electrons(InN, EFS + 0.1)
p_low, p_high = holes(GaAs, EFS + 0.1), holes(GaAs, EFS - 0.1)
assert n_free < n_cold < n_exch
assert min(n_low, n_free) > 1e20

print(f"Stabilization level from vacuum: {EFS:.2f} eV; T = {T0:.0f} K")
for m in (GaAs, InN):
    print(f"{m['name']}: affinity {m['chi']:.2f} eV, gap {m['gap']:.2f} eV")
    print(f"  masses/m0: electron {m['me']:.3f}, hole {m['mh']:.2f}")
    print(f"  E_C = {m['Ec']:.2f} eV, E_V = {m['Ev']:.2f} eV")
    print(f"  E_FS - E_C = {EFS - m['Ec']:+.2f} eV")
    print(f"  E_FS - E_V = {EFS - m['Ev']:+.2f} eV")
print(f"Thermal energy kT: {KB * T0:.5f} eV")
print(f"GaAs electrons at E_FS: {n_ga:.2e} cm^-3")
print(f"GaAs holes at E_FS: {p_ga:.2e} cm^-3")
print(f"GaAs intrinsic density: {np.sqrt(n_ga * p_ga):.2e} cm^-3")
print(f"Assumed mobilities n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"GaAs band resistivity: {1 / sigma_band:.2e} ohm cm")
print(f"InN Fermi wave number: {kf:.3f} nm^-1")
print(f"InN electrons, 0 K formula: {n_cold:.3e} cm^-3")
print(f"InN electrons, 300 K: {n_inn:.3e} cm^-3")
print(f"InN relative mesh shift: {mesh_shift:.1e}")
print(f"InN electrons, parabolic 0 K: {n_parabolic:.2e} cm^-3")
print(f"Selection energy w: {W:.2f} eV")
print(f"GaAs initial net doping: +/-{dop_ga:.1e} cm^-3")
print(f"Defects to 10 meV from E_FS, n-GaAs: {need_ga[1]:.3e} cm^-3")
print(f"Defects to 10 meV from E_FS, p-GaAs: {need_ga[-1]:.3e} cm^-3")
print(f"InN initial net doping: +/-{dop_inn:.1e} cm^-3")
print(f"Defects to convert p-InN (n = p): {convert:.3e} cm^-3")
print(f"Defects to 90% saturation, n-InN: {need_inn[1]:.3e} cm^-3")
print(f"Defects to 90% saturation, p-InN: {need_inn[-1]:.3e} cm^-3")
print(f"Same for n-InN with w = 0.3 eV: {need_wide:.3e} cm^-3")
print(f"InN dQ/dE_F at E_FS: {slope:.3e} cm^-3/eV")
print(f"InN decay constant N_s: {n_s:.3e} cm^-3")
print(f"GaAs defect-state decay constant: {kappa:.3f} nm^-1")
print(f"Assumed hopping attempt rate: {attempt:.1e} s^-1")
for barrier, value in cross.items():
    print(f"Hopping = band at W_hop {barrier:.1f} eV: {value:.1e} cm^-3")
print(f"Hopping resistivity, 1e19 cm^-3, 0.1 eV: {rho_hop:.1e} ohm cm")
print(f"GaAs holes at 400 K, gap less {shrink:.3f} eV: {p_hot:.1e} cm^-3")
print(f"GaAs holes, E_FS +0.1/-0.1 eV: {p_low:.1e}, {p_high:.1e} cm^-3")
print(f"InN electrons, E_FS -0.1/+0.1 eV: {n_low:.2e}, {n_high:.2e} cm^-3")
print(f"InN 0 K with free-electron term: {n_free:.2e} cm^-3")
print(f"InN exchange at k_F, eps {eps_inf:.1f}: {-exchange(kf):.3f} eV")
print(f"InN 0 K with exchange: {n_exch:.2e} cm^-3")
print(f"InN 0 K with both: {n_both:.2e} cm^-3")
print("finished without a failed check")
```

It prints:

```
Stabilization level from vacuum: -4.90 eV; T = 300 K
GaAs: affinity 4.07 eV, gap 1.42 eV
  masses/m0: electron 0.067, hole 0.50
  E_C = -4.07 eV, E_V = -5.49 eV
  E_FS - E_C = -0.83 eV
  E_FS - E_V = +0.59 eV
InN: affinity 5.80 eV, gap 0.70 eV
  masses/m0: electron 0.070, hole 0.50
  E_C = -5.80 eV, E_V = -6.50 eV
  E_FS - E_C = +0.90 eV
  E_FS - E_V = +1.60 eV
Thermal energy kT: 0.02585 eV
GaAs electrons at E_FS: 5.30e+03 cm^-3
GaAs holes at E_FS: 1.09e+09 cm^-3
GaAs intrinsic density: 2.40e+06 cm^-3
Assumed mobilities n, p: 2000, 200 cm2/Vs
GaAs band resistivity: 2.87e+07 ohm cm
InN Fermi wave number: 1.944 nm^-1
InN electrons, 0 K formula: 2.482e+20 cm^-3
InN electrons, 300 K: 2.493e+20 cm^-3
InN relative mesh shift: 0.0e+00
InN electrons, parabolic 0 K: 7.18e+19 cm^-3
Selection energy w: 0.10 eV
GaAs initial net doping: +/-1.0e+17 cm^-3
Defects to 10 meV from E_FS, n-GaAs: 1.000e+17 cm^-3
Defects to 10 meV from E_FS, p-GaAs: 1.000e+17 cm^-3
InN initial net doping: +/-1.0e+18 cm^-3
Defects to convert p-InN (n = p): 1.000e+18 cm^-3
Defects to 90% saturation, n-InN: 2.571e+20 cm^-3
Defects to 90% saturation, p-InN: 2.591e+20 cm^-3
Same for n-InN with w = 0.3 eV: 4.452e+20 cm^-3
InN dQ/dE_F at E_FS: 6.472e+20 cm^-3/eV
InN decay constant N_s: 6.472e+19 cm^-3
GaAs defect-state decay constant: 0.779 nm^-1
Assumed hopping attempt rate: 1.0e+12 s^-1
Hopping = band at W_hop 0.1 eV: 1.5e+18 cm^-3
Hopping = band at W_hop 0.3 eV: 1.4e+19 cm^-3
Hopping resistivity, 1e19 cm^-3, 0.1 eV: 3.0e+04 ohm cm
GaAs holes at 400 K, gap less 0.045 eV: 1.9e+12 cm^-3
GaAs holes, E_FS +0.1/-0.1 eV: 2.3e+07, 5.2e+10 cm^-3
InN electrons, E_FS -0.1/+0.1 eV: 1.90e+20, 3.20e+20 cm^-3
InN 0 K with free-electron term: 1.97e+20 cm^-3
InN exchange at k_F, eps 6.7: -0.133 eV
InN 0 K with exchange: 3.58e+20 cm^-3
InN 0 K with both: 2.66e+20 cm^-3
finished without a failed check
```
